# Graphene second neighbours: what a perpendicular field does to the force-constant count

A count of force constants takes a list of symmetry operations as its input. This guide follows one assumption about that list: an operation that maps the atomic positions onto themselves also leaves the energy unchanged. A perpendicular electric field on a flat graphene sheet breaks this assumption while the atoms stay where they are. Cover the text below each **Predict** line, write down your answer, then read on.

## 1. The count and the place where the assumption enters

Let $V$ be the potential energy, with continuous second derivatives. The force constants of the bond from atom $i$ to atom $j$ form the $3\times3$ matrix

$$\Phi_{\alpha\beta}(i,j)=\frac{\partial^2 V}{\partial u_\alpha(i)\,\partial u_\beta(j)} ,$$

taken at the equilibrium positions. Exchanging the derivatives gives $\Phi(j,i)=\Phi(i,j)^T$.

Take a symmetry operation with orthogonal matrix $S$ that maps $i\to i'$ and $j\to j'$. If it leaves $V$ unchanged, then

$$\Phi(i',j')=S\,\Phi(i,j)\,S^T .$$

**This is where the assumption enters.** The equation needs an invariant energy; invariant positions are not enough.

Two kinds of operation restrict the matrix $\Phi$ of a single bond:

- A bond-preserving operation keeps both atoms in place, so $\Phi=S\Phi S^T$.
- A bond-reversing operation exchanges them, so $\Phi^T=S\Phi S^T$, or equivalently $\Phi=S\Phi^TS^T$.

**Predict:** each condition says that a linear map on the nine entries of $\Phi$ leaves $\Phi$ fixed. What are the traces of the two maps?

The first map multiplies $\Phi_{\alpha\beta}$ by $S_{\alpha\alpha}S_{\beta\beta}$ on its diagonal, which sums to $(\mathrm{tr}\,S)^2$. The second has the diagonal element $S_{\alpha\beta}S_{\beta\alpha}$, which sums to $\mathrm{tr}(S^2)$.

The $g$ operations of both kinds form a group, and so do their maps. The average of the maps is therefore a projector onto the allowed matrices, and the trace of a projector is the dimension of the space it projects onto:

$$n=\frac1g\left[\sum_{\text{preserving}}(\mathrm{tr}\,S)^2+\sum_{\text{reversing}}\mathrm{tr}(S^2)\right].$$

This $n$ counts the constants that symmetry leaves free for one bond.

## 2. The second-neighbour bond without a field

Let the sheet lie in the $xy$ plane, with lattice constant $a$. Place one atom of sublattice A at the origin and its second neighbour, also on A, at $\mathbf R_0=a\hat{\mathbf x}$. An atom of sublattice B sits at $(a/2,\;a/(2\sqrt3),\;0)$.

An operation that maps the bond and the sheet onto themselves has $S=\mathrm{diag}(\pm1,\pm1,\pm1)$ about the bond's midpoint. This gives eight candidates.

**Predict:** how many of the eight survive?

Those with $y\to-y$ send the B atom to $(a/2,\;-a/(2\sqrt3),\;0)$, which is the empty centre of a hexagon. They drop out, and four remain. The column $\chi=S_{zz}$ will be needed in the next section.

| Operation | Bond | $S$ | Term in the sum | $\chi$ |
|---|---|---|---|---|
| identity | preserved | $\mathrm{diag}(1,1,1)$ | 9 | $+1$ |
| mirror $z\to-z$ | preserved | $\mathrm{diag}(1,1,-1)$ | 1 | $-1$ |
| mirror $x\to-x$ | reversed | $\mathrm{diag}(-1,1,1)$ | 3 | $+1$ |
| twofold axis along $y$ | reversed | $\mathrm{diag}(-1,1,-1)$ | 3 | $-1$ |

Hence $n=(9+1+3+3)/4=4$. The mirror $z\to-z$ removes every entry with a single index $z$. The mirror $x\to-x$ reverses the bond and demands $\Phi_{yx}=-\Phi_{xy}$. The result is

$$\Phi^{(0)}=\begin{pmatrix}\alpha&\delta&0\\-\delta&\beta&0\\0&0&\gamma\end{pmatrix}.$$

One of the four constants, $\delta$, is antisymmetric.

## 3. Dropping the assumption

Apply a uniform field $\mathcal E$ along $z$ to the neutral sheet. Take as a premise that the equilibrium sheet remains a flat honeycomb. The four operations still map the positions onto themselves, but those with $\chi=-1$ turn $\mathcal E$ into $-\mathcal E$.

**Predict:** what replaces the condition $\Phi=S\Phi S^T$?

Each operation now relates the force constants at field $\mathcal E$ to those at field $\chi\mathcal E$. For a bond-preserving operation,

$$\Phi(\chi\mathcal E)=S\,\Phi(\mathcal E)\,S^T ,$$

and for a bond-reversing one the left side is transposed. Assume that $\Phi$ can be expanded in the field, $\Phi=\Phi^{(0)}+\mathcal E\,\Phi^{(1)}+\mathcal E^2\Phi^{(2)}+\dots$ Comparing the coefficients of $\mathcal E^m$ gives

$$\Phi^{(m)}=\chi^m S\,\Phi^{(m)}S^T\quad\text{or}\quad \Phi^{(m)}=\chi^m S\,\Phi^{(m)T}S^T .$$

Since $\chi$ is multiplicative, these maps again form a group representation, and the averaging argument carries over:

$$n_m=\frac1g\left[\sum_{\text{preserving}}\chi^m(\mathrm{tr}\,S)^2+\sum_{\text{reversing}}\chi^m\,\mathrm{tr}(S^2)\right].$$

**Predict:** use the table to find $n_1$ before reading the next line.

$$n_1=\frac{9-1+3-3}{4}=2 .$$

The first correction therefore has two constants. Let $\lambda$ and $\mu$ denote their values at field $\mathcal E$, both proportional to $\mathcal E$ at this order. The mirror $z\to-z$, now with its minus sign, keeps just the entries with a single index $z$. The mirror $x\to-x$ links them in pairs:

$$\mathcal E\,\Phi^{(1)}=\begin{pmatrix}0&0&\lambda\\0&0&\mu\\-\lambda&\mu&0\end{pmatrix}.$$

The pair $xz$, $zx$ is antisymmetric, while the pair $yz$, $zy$ is symmetric.

For even $m$ every factor $\chi^m$ equals 1, so the zero-field pattern returns. The four old constants thus begin to change at order $\mathcal E^2$.

**Check by a second route.** At a fixed nonzero field, the identity and the mirror $x\to-x$ are the operations that still leave the energy unchanged. With $g=2$ the original formula gives $(9+3)/2=6$, which equals $4+2$. The formula itself survives; the list of operations fed into it was too long.

## 4. From the new constants to a coupling of vibrations

In the count, the correction is half of the original number. Its effect on a frequency is a separate question.

Consider a model in which the B sublattice is clamped and A atoms interact with each other up to second neighbours. With $m_A$ the mass of an A atom, the dynamical matrix is

$$D_{\alpha\beta}(\mathbf q)=\frac1{m_A}\sum_{\mathbf R}\Phi_{\alpha\beta}(\mathbf R)\,e^{i\mathbf q\cdot\mathbf R},$$

where $\Phi(\mathbf R)$ belongs to the atoms at the origin and at $\mathbf R$, and the sum includes the self term $\mathbf R=0$.

Choose the zone-boundary point M at $\mathbf q_M=(0,\;2\pi/(\sqrt3a))$. Its phase factor is $+1$ for the neighbours $\pm\mathbf R_0$ and $-1$ for the other four.

**Predict:** which of $\lambda$ and $\mu$ survives in the sum at M?

Lattice translation gives $\Phi(-\mathbf R)=\Phi(\mathbf R)^T$. Opposite neighbours have equal phases here, so their matrices add to $\Phi+\Phi^T$, and $\lambda$ cancels. For the pair along $x$, the column $(\Phi_{xz},\Phi_{yz})$ adds up to $2\mu\hat{\mathbf y}$.

The threefold axis through the A atom is kept by the field. It rotates this vector into $2\mu\hat{\mathbf n}_1$ and $2\mu\hat{\mathbf n}_2$ for the other two pairs, with $\hat{\mathbf y}+\hat{\mathbf n}_1+\hat{\mathbf n}_2=0$. Therefore

$$2\mu\,(\hat{\mathbf y}-\hat{\mathbf n}_1-\hat{\mathbf n}_2)=4\mu\,\hat{\mathbf y}.$$

The self term adds nothing to this column, because an in-plane vector unchanged by a threefold rotation is zero. Hence

$$m_A D_{yz}(\mathbf q_M)=4\mu .$$

The mirror $x\to-x$ leaves $\mathbf q_M$ unchanged, so motion along $x$ separates from the rest. A two-by-two problem remains:

$$\begin{pmatrix}k_y&4\mu\\4\mu&k_z\end{pmatrix},\qquad k_y=m_AD_{yy}(\mathbf q_M),\quad k_z=m_AD_{zz}(\mathbf q_M).$$

**Predict:** does the lower frequency change in proportion to $\mathcal E$ or to $\mathcal E^2$?

For $k_y>k_z$ the lower eigenvalue is

$$k_-=\frac{k_y+k_z}2-\sqrt{\left(\frac{k_y-k_z}2\right)^2+16\mu^2}
= k_z-\frac{16\mu^2}{k_y-k_z}+O(\mu^4).$$

Since $\omega^2=k_-/m_A$, the relative change of the lower frequency is, to leading order,

$$\frac{\Delta\omega}{\omega}=-\frac{8\mu^2}{k_z\,(k_y-k_z)} .$$

The force constant is linear in the field, and the frequency change it causes is quadratic.

## 5. How large is it?

Take a field of 1 V/nm and the following assumed model parameters:

- stiffness for motion along $y$: $k_y=$ 30 eV/Å²
- stiffness for motion along $z$: $k_z=$ 6 eV/Å²
- slope of the new constant: $\mu/\mathcal E=$ 0.01 eV/Å² per V/nm

Both stiffnesses are held at their zero-field values. Their own changes also begin at order $\mathcal E^2$, so the frequency change below is the contribution of the new coupling alone.

**Predict:** the coupling $4\mu$ is below one percent of $k_z$. Is the relative frequency change larger or smaller than that ratio?

| Quantity in the model | Value |
|---|---|
| new constant $\mu$ | 0.0100 eV/Å² |
| coupling $4\mu$ | 0.0400 eV/Å² |
| ratio $4\mu/k_z$ | 0.00667 |
| relative lowering of the frequency | 5.56 × 10⁻⁶ |

It is smaller: the ratio enters squared, and the gap between the two stiffnesses divides it further. At twice the field the coupling doubles and the lowering grows fourfold, to leading order.

The correction therefore has two sizes. In the count it is 2 on top of 4, whatever the strength of a nonzero field. In the model's lower frequency at M it is a lowering by a fraction 5.56 × 10⁻⁶.

## 6. One more prediction

Move to the corner K of the zone, $\mathbf q_K=(4\pi/(3a),\;0)$, in the same model.

**Predict:** how strongly do $\lambda$ and $\mu$ couple in-plane and out-of-plane motion there?

The three neighbours $\mathbf R_0$, $\mathbf R_1$, $\mathbf R_2$ related by the threefold axis all have the same phase factor, $e^{4\pi i/3}$. Their three coupling vectors are rotated copies of one another and add to zero. The opposite three neighbours share the complex-conjugate phase, and their vectors cancel in the same way. The coupling at K vanishes, although both new constants are present in every second-neighbour bond.